# Carrier Screening Length in a Parabolic Band, from Debye to Thomas-Fermi: a numerical check

```python
# Result under test: static screening length of electrons in a parabolic band,
#   1/lambda^2 = (e^2/eps) dn/dmu,
#   lambda^2 = (eps kT / e^2 n) F_{1/2}(eta) / F_{-1/2}(eta),
# with its Debye (dilute) and Thomas-Fermi (degenerate) limits.
# n: electron density; mu: chemical potential from the band edge; eta = mu/kT;
# F_j: Fermi integral divided by Gamma(j+1); eps: static lattice permittivity.
# Internal units: nm, eV, V, elementary charge.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical values for n-type gallium arsenide
mass, eps_r, temperature = 0.067, 12.9, 300.0
density_cm3 = 1e18
nonparabolicity = 0.6            # 1/eV
valley_offset, valley_mass = 0.3, 0.55   # eV, all L valleys together
band_gap, hole_mass = 1.42, 0.5  # eV, density-of-states mass

PER_CM3 = 1e-21                  # cm^-3 to nm^-3
kB = const.k / const.e
kT = kB * temperature
hb2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18   # eV nm^2
coul = const.e / (const.epsilon_0 * eps_r) * 1e9                 # V nm
coul_a = coul / (4 * np.pi)                                    # eV nm


def fermi(order, eta, step=0.02):
    """Fermi integral of order 1/2, -1/2 or -3/2, using x = t^2."""
    eta = np.asarray(eta, dtype=float)
    t = np.arange(0, np.sqrt(max(eta.max(), 0) + 45), step)
    weight = np.full(t.size, step)
    weight[0] = step / 2
    f = expit(eta[..., None] - t**2)
    if order == 0.5:
        return 4 / np.sqrt(np.pi) * (f * t**2 * weight).sum(-1)
    if order == -0.5:
        return 2 / np.sqrt(np.pi) * (f * weight).sum(-1)
    return 2 / np.sqrt(np.pi) * (f * (1 - f) * weight).sum(-1)


def band_density(kt):
    return 2 * (kt / (4 * np.pi * hb2m))**1.5


def reduced_mu(n, kt):
    target = np.log(n / band_density(kt))
    return brentq(lambda y: np.log(fermi(0.5, y)) - target, -30, 150,
                  xtol=1e-13)


def lengths(n, kt):
    """eta, Debye, Thomas-Fermi and full screening length in nm."""
    eta = reduced_mu(n, kt)
    e_fermi = hb2m * (3 * np.pi**2 * n)**(2 / 3)
    debye = np.sqrt(kt / (coul * n))
    thomas_fermi = np.sqrt(2 * e_fermi / (3 * coul * n))
    full = np.sqrt(kt / (coul * band_density(kt) * fermi(-0.5, eta)))
    return eta, debye, thomas_fermi, full


n0 = density_cm3 * PER_CM3
Nc = band_density(kT)
eta0, lam_D, lam_TF, lam = lengths(n0, kT)
E_F = hb2m * (3 * np.pi**2 * n0)**(2 / 3)
dndmu = Nc * fermi(-0.5, eta0) / kT
screen_energy = n0 / dndmu

# Density and its derivative from an explicit sum over plane waves in a box
box = 150.0
k_axis = 2 * np.pi / box * np.arange(-38, 39)
k2 = (k_axis[:, None, None]**2 + k_axis[None, :, None]**2
      + k_axis[None, None, :]**2)
state_energy = hb2m * k2 / kT


def box_density(eta):
    return 2 * expit(eta - state_energy).sum() / box**3


for eta in (-4.0, eta0, 6.0):
    d = 1e-3
    slope = (box_density(eta + d) - box_density(eta - d)) / (2 * d * kT)
    assert abs(box_density(eta) / (Nc * fermi(0.5, eta)) - 1) < 1e-4
    assert abs(slope / (Nc * fermi(-0.5, eta) / kT) - 1) < 1e-4
box_n = box_density(eta0) / PER_CM3

# Fermi integral of order -1/2 against its defining integral over energy
direct = quad(lambda x: expit(eta0 - x), 0, 50, weight='alg',
              wvar=(-0.5, 0), epsabs=1e-11, limit=200)[0] / np.sqrt(np.pi)
assert abs(direct / fermi(-0.5, eta0) - 1) < 1e-7

# First corrections to the two limits, and the bounds on a grid of eta


def ratios(eta):
    """lambda^2/Debye^2, Thomas-Fermi^2/Debye^2 and E_F/kT."""
    filling = fermi(0.5, eta)
    ef = (0.75 * np.sqrt(np.pi) * filling)**(2 / 3)
    return filling / fermi(-0.5, eta), 2 * ef / 3, ef


r, theta, ef = ratios(-8.0)
dilute_coeff = (r - 1) / fermi(0.5, -8.0)
assert abs(dilute_coeff * np.sqrt(8) - 1) < 1e-3
r, theta, ef = ratios(40.0)
degenerate_coeff = (r / theta - 1) * ef**2
assert abs(degenerate_coeff / (np.pi**2 / 12) - 1) < 1e-2
scan = np.linspace(-8, 40, 961)
r, theta, ef = ratios(scan)
assert np.all(r > 1) and np.all(r > theta)
excess = np.sqrt(r / np.maximum(1, theta))
peak = int(np.argmax(excess))
eta_cross = brentq(lambda y: ratios(y)[1] - 1, -5, 10)
cross_density = Nc * fermi(0.5, eta_cross) / PER_CM3
assert abs(ratios(eta_cross)[2] - 1.5) < 1e-9

# Nonlinear Poisson equation next to a plane held at a fixed potential
mesh = 0.1
x = np.arange(601) * mesh


def electron_density(volt):
    return Nc * fermi(0.5, eta0 + np.asarray(volt) / kT)


def band_bending(surface):
    v = surface * np.exp(-x / 5.0)
    v[-1] = 0.0
    for _ in range(30):
        charge = coul * (electron_density(v) - n0)[1:-1]
        d = 1e-4
        slope = coul * (electron_density(v + d)
                        - electron_density(v - d))[1:-1] / (2 * d)
        residual = (v[2:] - 2 * v[1:-1] + v[:-2]) / mesh**2 - charge
        bands = np.full((3, slope.size), 1 / mesh**2)
        bands[1] = -2 / mesh**2 - slope
        change = solve_banded((1, 1), bands, -residual)
        v[1:-1] += change
        if np.max(np.abs(change)) < 1e-12 * abs(surface):
            break
    assert np.max(np.abs(change)) < 1e-8 * abs(surface)
    return v


weak = band_bending(1e-3 * kT)
decay = (x[150] - x[50]) / np.log(weak[50] / weak[150])
assert abs(decay / lam - 1) < 1e-3
fall = {}
for surface in (0.05, -0.05):
    v = band_bending(surface)
    field = (-3 * v[0] + 4 * v[1] - v[2]) / (2 * mesh)
    area = quad(lambda s: coul * (electron_density(s) - n0), 0, surface)[0]
    assert abs(field**2 / (2 * area) - 1) < 3e-3
    fall[surface] = np.interp(-np.exp(-1), -v / surface, x)

# Screened point charge: field equation and complete compensation
rad, ell = sp.symbols('r ell', positive=True)
yukawa = sp.exp(-rad / ell) / rad
laplacian = sp.diff(rad**2 * sp.diff(yukawa, rad), rad) / rad**2
assert sp.simplify(laplacian - yukawa / ell**2) == 0
assert sp.simplify(sp.integrate(rad * sp.exp(-rad / ell),
                                (rad, 0, sp.oo)) / ell**2 - 1) == 0
core = brentq(lambda s: coul_a * np.exp(-s / lam) / s - screen_energy,
              1e-3, 50)

# Finite wave vector: static Lindhard response relative to dn/dmu
thermal = np.sqrt(hb2m / kT)


def lindhard_ratio(p, eta):
    z = (np.arange(-600, 600) + 0.5) * 0.02
    low = np.logaddexp(0, eta - (z - p / 2)**2)
    high = np.logaddexp(0, eta - (z + p / 2)**2)
    return ((low - high) / (2 * z * p)).sum() / expit(eta - z**2).sum()


p0 = thermal / lam
log_form = quad(lambda k: k * expit(eta0 - k * k)
                * np.log(abs((2 * k + p0) / (2 * k - p0))) / p0,
                0, 9, points=[p0 / 2], limit=300)[0]
log_form /= quad(lambda k: expit(eta0 - k * k), 0, 9)[0]
finite_q = lindhard_ratio(p0, eta0)
assert abs(log_form / finite_q - 1) < 1e-6
assert abs(lindhard_ratio(1e-3, eta0) - 1) < 1e-5
assert finite_q < 1

# First-order exchange: derivative formula against the double k integral
node, weight = np.polynomial.legendre.leggauss(120)
s_node, s_weight = 7 * (node + 1), 7 * weight
t_node, t_weight = (node + 1) / 2, weight / 2


def exchange_energy(n):
    eta = reduced_mu(n, kT)
    s, t = s_node[:, None], t_node[None, :]
    y = t**3
    f = expit(eta - (s * (1 + y) / 2)**2) * expit(eta - (s * (1 - y) / 2)**2)
    kernel = s**3 / 4 * (1 - y**2) * (-np.log(y)) * 3 * t**2 * f
    integral = s_weight @ kernel @ t_weight
    return -coul_a * integral / (2 * np.pi**3 * thermal**4)


wave4 = (4 * np.pi * thermal**2)**2      # thermal wavelength to the 4th power
exchange_slope = (-2 * coul_a / wave4 * fermi(-1.5, eta0)
                  / (Nc**2 * fermi(-0.5, eta0)))
d = 0.02 * n0
second = (exchange_energy(n0 + d) - 2 * exchange_energy(n0)
          + exchange_energy(n0 - d)) / d**2
assert abs(second / exchange_slope - 1) < 3e-3
exchange_shift = np.sqrt(1 + exchange_slope * dndmu) - 1

# Nonparabolic band E(1 + alpha E) = hbar^2 k^2 / 2m at the same density
t = (np.arange(1000) + 0.5) * 0.02
alpha = nonparabolicity * kT
energy = (np.sqrt(1 + 4 * alpha * t**2) - 1) / (2 * alpha)


def bent_filling(eta):
    return 4 / np.sqrt(np.pi) * (t**2 * expit(eta - energy)).sum() * 0.02


eta_bent = brentq(lambda y: bent_filling(y) - n0 / Nc, -20, 30)
occ = expit(eta_bent - energy)
bent_slope = 4 / np.sqrt(np.pi) * (t**2 * occ * (1 - occ)).sum() * 0.02
bent_shift = np.sqrt(fermi(-0.5, eta0) / bent_slope) - 1

# Other carriers that could respond, as a fraction of dn/dmu
valley_part = ((valley_mass / mass)**1.5
               * fermi(-0.5, eta0 - valley_offset / kT) / fermi(-0.5, eta0))
hole_part = ((hole_mass / mass)**1.5
             * fermi(-0.5, -eta0 - band_gap / kT) / fermi(-0.5, eta0))
bohr = const.physical_constants['Bohr radius'][0] * 1e9 * eps_r / mass
coarse = np.sqrt(fermi(-0.5, eta0) / fermi(-0.5, eta0, 0.04)) - 1

print(f"mass {mass} m_e, eps_r {eps_r}, T {temperature:.0f} K")
print(f"electron density n = {density_cm3:.1e} cm^-3")
print(f"kT = {kT*1e3:.3f} meV")
print(f"N_c = {Nc/PER_CM3:.4e} cm^-3")
print(f"n/N_c = {n0/Nc:.4f}")
print(f"eta = {eta0:.4f}, mu = {eta0*kT*1e3:.2f} meV")
print(f"F_1/2 = {fermi(0.5, eta0):.4f}, F_-1/2 = {fermi(-0.5, eta0):.4f}")
print(f"zero-temperature Fermi energy = {E_F*1e3:.2f} meV")
print(f"plane-wave sum for n = {box_n:.5e} cm^-3")
print(f"dn/dmu = {dndmu/PER_CM3:.4e} cm^-3 eV^-1")
print(f"n/(dn/dmu) = {screen_energy*1e3:.2f} meV")
print(f"Debye length = {lam_D:.3f} nm")
print(f"Thomas-Fermi length = {lam_TF:.3f} nm")
print(f"full screening length = {lam:.3f} nm")
print(f"decay length from Poisson solution = {decay:.3f} nm")
print(f"relative shift of length, doubled step = {coarse:.1e}")
print("density cm^-3, eta, Debye, Thomas-Fermi, full (nm), 300 K:")
for value in (1e16, 1e17, 1e18, 5e18):
    e, a, b, c = lengths(value * PER_CM3, kT)
    print(f"  {value:.0e}  {e:.3f}  {a:.3f}  {b:.3f}  {c:.3f}")
e, a, b, c = lengths(n0, kB * 77)
print(f"at 77 K, n = {density_cm3:.0e} cm^-3: eta = {e:.3f}")
print(f"  Debye {a:.3f}, Thomas-Fermi {b:.3f}, full {c:.3f} nm")
print(f"dilute coefficient = {dilute_coeff:.5f}"
      f" (1/sqrt 8 = {1/np.sqrt(8):.5f})")
print(f"degenerate coefficient = {degenerate_coeff:.5f}"
      f" (pi^2/12 = {np.pi**2/12:.5f})")
print(f"limits cross at n = {cross_density:.3e} cm^-3")
print(f"largest full/(longer limit) on eta grid = {excess[peak]:.4f}"
      f" at eta = {scan[peak]:.2f}")
print(f"1/e distance, +50 mV at surface = {fall[0.05]:.2f} nm")
print(f"1/e distance, -50 mV at surface = {fall[-0.05]:.2f} nm")
print(f"radius where local linear density change equals n = {core:.2f} nm")
print(f"electrons in sphere of radius lambda = "
      f"{4*np.pi/3*lam**3*n0:.3f}")
print(f"mean donor spacing n^(-1/3) = {n0**(-1/3):.2f} nm")
print(f"donor Bohr radius = {bohr:.2f} nm")
print(f"n^(1/3) times Bohr radius = {n0**(1/3)*bohr:.3f}")
print(f"response at q = 1/lambda over q = 0: {finite_q:.4f}")
print(f"nonparabolicity taken = {nonparabolicity} eV^-1")
print(f"  change of lambda = {100*bent_shift:.2f} %")
print(f"first-order exchange: change of lambda = "
      f"{100*exchange_shift:.2f} %")
print(f"L valleys taken: {valley_offset} eV up, mass {valley_mass} m_e")
print(f"  share relative to dn/dmu = {valley_part:.2e}")
print(f"holes taken: gap {band_gap} eV, mass {hole_mass} m_e")
print(f"  share relative to dn/dmu = {hole_part:.1e}")
print("no test failed")
```

Output:

```
mass 0.067 m_e, eps_r 12.9, T 300 K
electron density n = 1.0e+18 cm^-3
kT = 25.852 meV
N_c = 4.3520e+17 cm^-3
n/N_c = 2.2978
eta = 1.6199, mu = 41.88 meV
F_1/2 = 2.2978, F_-1/2 = 1.3018
zero-temperature Fermi energy = 54.42 meV
plane-wave sum for n = 1.00000e+18 cm^-3
dn/dmu = 2.1915e+19 cm^-3 eV^-1
n/(dn/dmu) = 45.63 meV
Debye length = 4.293 nm
Thomas-Fermi length = 5.086 nm
full screening length = 5.704 nm
decay length from Poisson solution = 5.704 nm
relative shift of length, doubled step = 0.0e+00
density cm^-3, eta, Debye, Thomas-Fermi, full (nm), 300 K:
  1e+16  -3.765  42.930  10.957  43.104
  1e+17  -1.390  13.576  7.465  14.113
  1e+18  1.620  4.293  5.086  5.704
  5e+18  6.016  1.920  3.889  3.938
at 77 K, n = 1e+18 cm^-3: eta = 8.099
  Debye 2.175, Thomas-Fermi 5.086, full 5.119 nm
dilute coefficient = 0.35355 (1/sqrt 8 = 0.35355)
degenerate coefficient = 0.82477 (pi^2/12 = 0.82247)
limits cross at n = 6.014e+17 cm^-3
largest full/(longer limit) on eta grid = 1.2124 at eta = 0.80
1/e distance, +50 mV at surface = 5.36 nm
1/e distance, -50 mV at surface = 6.15 nm
radius where local linear density change equals n = 1.79 nm
electrons in sphere of radius lambda = 0.777
mean donor spacing n^(-1/3) = 10.00 nm
donor Bohr radius = 10.19 nm
n^(1/3) times Bohr radius = 1.019
response at q = 1/lambda over q = 0: 0.9621
nonparabolicity taken = 0.6 eV^-1
  change of lambda = -2.48 %
first-order exchange: change of lambda = -5.83 %
L valleys taken: 0.3 eV up, mass 0.55 m_e
  share relative to dn/dmu = 8.33e-04
holes taken: gap 1.42 eV, mass 0.5 m_e
  share relative to dn/dmu = 4.3e-24
no test failed
```
